# Separating Hall resistance from contact misalignment by exchanging current and voltage pairs: a numerical check

```python
# Result under test: for a linear four-contact film in a field B,
#   R_13,24(B) = R_24,13(-B),
# so at fixed B the half-difference of the two readings is the B-odd (Hall)
# part and their half-sum is the B-even part (misalignment offset).
# R_ij,kl = (V_k - V_l)/I, current in at i and out at j; contacts 1,2,3,4 run
# clockwise: left, top, right, bottom. B points along +z, to the viewer.
# Sheet law for electrons: E = R_s J + rho_H (J x z), rho_H = B/(e n_s).
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# Rough typical values for an n-type GaAs film
density = 1e23          # m^-3
thickness = 1e-6        # m, conducting part
mobility = 0.4          # m^2/Vs
field = 0.5             # T
side = 5e-3             # m
current = 1e-4          # A
temperature = 300.0     # K
top_position = 0.4      # top contact, fraction of side; 0.5 is aligned
contact_width = 0.1     # fraction of side, for the finite-contact estimate
sheet_density = density * thickness
sheet_res = 1 / (sc.e * sheet_density * mobility)
hall_res = field / (sc.e * sheet_density)


def resistivity(symmetric, hall):
    """Sheet resistivity tensors on all triangles."""
    symmetric, hall = np.broadcast_arrays(symmetric, hall)
    rho = np.empty(symmetric.shape + (2, 2))
    rho[..., 0, 0] = rho[..., 1, 1] = symmetric
    rho[..., 0, 1], rho[..., 1, 0] = hall, -hall
    return rho


def film(sheet_law, cells=120, width=0.0, hole=False):
    """Linear finite elements on a unit square with insulating edges.
    Returns R_13,24, R_24,13 and the integral of rho_H (J_b x J_a)_z."""
    def node(i, j):
        return i * (cells + 1) + j
    i, j = [q.ravel() for q in np.meshgrid(np.arange(cells),
                                           np.arange(cells), indexing="ij")]
    if hole:
        x, y = (i + 0.5) / cells, (j + 0.5) / cells
        keep = ~((abs(x - 0.5) < 0.1) & (abs(y - 0.5) < 0.1))
        i, j = i[keep], j[keep]
    low = np.stack([node(i, j), node(i + 1, j), node(i + 1, j + 1)], 1)
    high = np.stack([node(i, j), node(i + 1, j + 1), node(i, j + 1)], 1)
    tri = np.concatenate([low, high])
    points = np.stack([tri // (cells + 1), tri % (cells + 1)], -1) / cells
    area = 0.5 / cells**2
    nxt, prv = points[:, [1, 2, 0]], points[:, [2, 0, 1]]
    grad = np.stack([nxt[..., 1] - prv[..., 1],
                     prv[..., 0] - nxt[..., 0]], -1) / (2 * area)
    centre = points.mean(axis=1)
    rho = sheet_law(centre[:, 0], centre[:, 1])
    sigma = np.linalg.inv(rho)
    # each contact is one equipotential: merge its nodes
    half = int(round(width * cells / 2))
    span = np.arange(-half, half + 1)
    mid, top = cells // 2, int(round(top_position * cells))
    contacts = [node(0, mid + span), node(top + span, cells),
                node(cells, mid + span), node(mid + span, 0)]
    label = np.arange((cells + 1)**2)
    for members in contacts:
        label[members] = members[0]
    used, inverse = np.unique(label[tri].ravel(), return_inverse=True)
    dof = inverse.reshape(tri.shape)
    c1, c2, c3, c4 = [np.searchsorted(used, m[0]) for m in contacts]
    local = area * np.einsum("tia,tab,tjb->tij", grad, sigma, grad)
    rows = np.repeat(dof, 3, axis=1).ravel()
    cols = np.tile(dof, (1, 3)).ravel()
    size = len(used)
    matrix = coo_matrix((local.ravel(), (rows, cols)),
                        shape=(size, size)).tocsc()
    source = np.zeros((size, 2))
    source[c1, 0], source[c3, 0] = 1, -1
    source[c2, 1], source[c4, 1] = 1, -1
    free = np.delete(np.arange(size), c4)      # contact 4 is grounded
    phi = np.zeros((size, 2))
    phi[free] = splu(matrix[free][:, free].tocsc()).solve(source[free])
    flow = -np.einsum("tab,tib,tis->tas", sigma, grad, phi[dof])
    ja, jb = flow[..., 0], flow[..., 1]
    hall = (rho[:, 0, 1] - rho[:, 1, 0]) / 2
    overlap = area * np.sum(hall * (jb[:, 0] * ja[:, 1]
                                    - jb[:, 1] * ja[:, 0]))
    return phi[c2, 0] - phi[c4, 0], phi[c1, 1] - phi[c3, 1], overlap


# Uniform film, point contacts
def uniform(x, y):
    return resistivity(sheet_res + 0 * x, hall_res)


direct, swapped, _ = film(uniform)
odd, even = (direct - swapped) / 2, (direct + swapped) / 2
modulus = mp.mfrom(q=mp.exp(-2 * mp.pi))
quarter = mp.ellipk(modulus)


def half_plane(x, y):
    z = quarter * mp.mpc(2 * x - 1, 2 * y)
    return float(mp.re(mp.ellipfun("sn", z, m=modulus)))


t1, t2, t3, t4 = [half_plane(*p) for p in
                  [(0, 0.5), (top_position, 1), (1, 0.5), (0.5, 0)]]
offset_map = sheet_res / np.pi * np.log(abs((t2 - t3) * (t4 - t1)
                                            / ((t2 - t1) * (t4 - t3))))
assert abs(odd / hall_res - 1) < 0.005      # mesh error
assert abs(even / offset_map - 1) < 0.01    # mesh error
assert abs(even) > 0.1 * hall_res           # the offset really matters


# Uneven mobility and an insulating hole, uniform density
def patchy(x, y):
    factor = 1 + 0.5 * np.sin(5 * x + 1) * np.cos(4 * y) + 0.4 * x
    return resistivity(sheet_res * factor, hall_res)


patch_direct, patch_swapped, _ = film(patchy, hole=True)
patch_odd = (patch_direct - patch_swapped) / 2
patch_even = (patch_direct + patch_swapped) / 2
assert abs(patch_odd / hall_res - 1) < 0.02  # corner singularities of hole
assert abs(patch_even / even - 1) > 0.05


# Uneven density: overlap integral against true field reversal
def profile(x, y):
    return 1 - 0.2 * ((2 * x - 1)**2 + (2 * y - 1)**2)


def graded(sign):
    return lambda x, y: resistivity(sheet_res / profile(x, y),
                                    sign * hall_res / profile(x, y))


plus, minus = film(graded(1)), film(graded(-1))
reversal_odd = (plus[0] - minus[0]) / 2
assert abs(plus[2] / reversal_odd - 1) < 1e-6
grid = (np.arange(200) + 0.5) / 200
mean_profile = profile(grid[:, None], grid[None, :]).mean()
hall_profile = hall_res / reversal_odd


# Conductivity from a kinetic equation on a ring of velocity directions.
# The kernel is not symmetric, but obeys W(a,b) = W(b+pi,a+pi);
# the skew term, from a fixed magnetization, breaks that rule.
def kinetic_sigma(turning, skew):
    count = 41
    angle = 2 * np.pi * np.arange(count) / count
    a, b = angle[:, None], angle[None, :]
    kernel = (1 + 0.25 * np.sin(a + b) + skew * np.sin(a - b)
              + 0.25 * (np.sin(a) * np.cos(2 * b)
                        - np.cos(2 * a) * np.sin(b)))
    assert kernel.min() > 0
    collision = kernel / count - np.diag(kernel.sum(axis=0) / count)
    wave = np.fft.fftfreq(count, 1 / count)
    derivative = np.fft.ifft(1j * wave[:, None]
                             * np.fft.fft(np.eye(count), axis=0), axis=0).real
    operator = turning * derivative - collision
    velocity = np.stack([np.cos(angle), np.sin(angle)], 1)
    response = np.linalg.solve(operator + 1 / count, velocity)
    return 2 / count * velocity.T @ response


def kinetic_film(turning, skew):
    rho = sheet_res * np.linalg.inv(kinetic_sigma(turning, skew))
    return film(lambda x, y: np.tile(rho, (len(x), 1, 1)), cells=60)


turn = mobility * field
sig_plus, sig_minus = kinetic_sigma(turn, 0), kinetic_sigma(-turn, 0)
assert np.allclose(sig_plus.T, sig_minus, atol=1e-10)
assert abs(sig_plus[0, 1] + sig_plus[1, 0]) > 0.01   # not a trivial tensor
kin_plus, kin_minus = kinetic_film(turn, 0), kinetic_film(-turn, 0)
assert abs(kin_plus[0] - kin_minus[1]) < 1e-6 * sheet_res
assert abs(kin_plus[0] - kin_plus[1]) > 0.05 * sheet_res
mag_plus, mag_minus = kinetic_film(turn, 0.2), kinetic_film(-turn, 0.2)
mag_both = kinetic_film(-turn, -0.2)
assert abs(mag_plus[0] - mag_minus[1]) > 0.05 * sheet_res
assert abs(mag_plus[0] - mag_both[1]) < 1e-6 * sheet_res
mag_swap = (mag_plus[0] - mag_plus[1]) / 2
mag_reverse = (mag_plus[0] - mag_minus[0]) / 2

# Finite contacts, on two meshes
deficits = []
for cells in (60, 120):
    wide = film(uniform, cells=cells, width=contact_width)
    deficits.append(1 - (wide[0] - wide[1]) / (2 * hall_res))
assert deficits[1] > 0 and abs(deficits[0] - deficits[1]) < 0.02


# Energy-dependent scattering time ~ energy**power, Fermi statistics
def scattering(power, eta, turning):
    def integral(g):
        return quad(lambda x: x**1.5 * g(x) / (4 * np.cosh((x - eta) / 2)**2),
                    0, 60, epsabs=0, epsrel=1e-8, limit=200)[0]
    norm = integral(lambda x: 1.0)
    mean = integral(lambda x: x**power) / norm

    def avg(g):
        return integral(lambda x: g(x, x**power / mean)) / norm
    along = avg(lambda x, t: t / (1 + (turning * t)**2))
    across = avg(lambda x, t: turning * t**2 / (1 + (turning * t)**2))
    total = along**2 + across**2
    seebeck = sc.k / sc.e * (avg(lambda x, t: x * t) - eta)
    return across / total / turning, along / total - 1, seebeck


assert abs(scattering(-0.5, -12, 1e-3)[0] - 3 * np.pi / 8) < 1e-4
mass = 0.067 * sc.m_e
band_density = 2 * (2 * np.pi * mass * sc.k * temperature / sc.h**2)**1.5


def filling(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60, limit=200)[0]


eta = brentq(lambda q: filling(q) - density / band_density, -8, 8)
phonon = scattering(-0.5, eta, turn)
impurity = scattering(1.5, eta, turn)
barrier, permittivity = 0.7, 12.9           # V and relative; rough
depletion = np.sqrt(2 * permittivity * sc.epsilon_0 * barrier
                    / (sc.e * density))
temp_difference = 0.1                       # K between voltage contacts
thermal_voltage = phonon[2] * temp_difference
contact_field = sheet_res * current / (contact_width * side)
thermal_speed = np.sqrt(3 * sc.k * temperature / mass)

print(f"density {density*1e-6:.1e} cm^-3, thickness {thickness*1e6:.1f} um")
print(f"mobility {mobility*1e4:.0f} cm2/Vs, field {field:.2f} T")
print(f"side {side*1e3:.1f} mm, current {current*1e3:.2f} mA")
print(f"temperature {temperature:.0f} K, mobility*field {turn:.3f}")
print(f"top contact shift {(top_position-0.5)*side*1e3:.2f} mm")
print(f"sheet density {sheet_density*1e-4:.3e} cm^-2")
print(f"sheet resistance {sheet_res:.2f} ohm")
print(f"B/(e n_s) {hall_res:.3f} ohm")
print(f"reading R_13,24 {direct:.3f} ohm")
print(f"reading R_24,13 {swapped:.3f} ohm")
print(f"half-difference {odd:.3f} ohm")
print(f"half-sum {even:.3f} ohm")
print(f"offset from half-plane map {offset_map:.3f} ohm")
print(f"density from R_13,24 alone {field/sc.e/direct*1e-4:.3e} cm^-2")
print(f"density after swap {field/sc.e/odd*1e-4:.3e} cm^-2")
print(f"mobility after swap {odd/field/sheet_res*1e4:.0f} cm2/Vs")
print(f"patchy film with hole: half-difference {patch_odd:.3f} ohm")
print(f"patchy film with hole: half-sum {patch_even:.3f} ohm")
print(f"graded film: overlap integral {plus[2]:.3f} ohm")
print(f"graded film: field-reversal odd part {reversal_odd:.3f} ohm")
print(f"graded film: area-mean density / centre {mean_profile:.3f}")
print(f"graded film: Hall density / centre {hall_profile:.3f}")
print(f"kinetic sigma_xy(+B) {sig_plus[0,1]:.4f} (zero-field unit)")
print(f"kinetic sigma_yx(+B) {sig_plus[1,0]:.4f} (same unit)")
print(f"kinetic sigma_yx(-B) {sig_minus[1,0]:.4f} (same unit)")
print(f"kinetic film R_13,24(+B) {kin_plus[0]:.3f} ohm")
print(f"kinetic film R_24,13(+B) {kin_plus[1]:.3f} ohm")
print(f"kinetic film R_24,13(-B) {kin_minus[1]:.3f} ohm")
print(f"magnetized film: swap half-difference {mag_swap:.3f} ohm")
print(f"magnetized film: B-reversal odd part {mag_reverse:.3f} ohm")
print(f"finite contact width {contact_width*side*1e3:.2f} mm")
print(f"Hall loss, coarse mesh {deficits[0]*100:.1f} %")
print(f"Hall loss, fine mesh {deficits[1]*100:.1f} %")
print(f"Fermi level above band edge {eta:.2f} kT")
print(f"Hall factor at this field, acoustic-phonon law {phonon[0]:.3f}")
print(f"Hall factor at this field, ionized-impurity law {impurity[0]:.3f}")
print(f"magnetoresistance, phonon law {phonon[1]*100:.2f} %")
print(f"magnetoresistance, impurity law {impurity[1]*100:.2f} %")
print(f"surface barrier {barrier:.1f} V, depletion {depletion*1e9:.0f} nm")
print(f"Hall voltage {odd*current*1e3:.3f} mV")
print(f"Seebeck size, phonon law {phonon[2]*1e6:.0f} uV/K")
print(f"thermal voltage at {temp_difference:.1f} K: "
      f"{thermal_voltage*1e6:.1f} uV")
print(f"R_s I/width at finite contact {contact_field/100:.3f} V/cm")
print(f"drift/thermal speed there {mobility*contact_field/thermal_speed:.1e}")
print("tests ok")
```

Running it gives:

```
density 1.0e+17 cm^-3, thickness 1.0 um
mobility 4000 cm2/Vs, field 0.50 T
side 5.0 mm, current 0.10 mA
temperature 300 K, mobility*field 0.200
top contact shift -0.50 mm
sheet density 1.000e+13 cm^-2
sheet resistance 156.04 ohm
B/(e n_s) 31.208 ohm
reading R_13,24 44.077 ohm
reading R_24,13 -18.332 ohm
half-difference 31.205 ohm
half-sum 12.872 ohm
offset from half-plane map 12.873 ohm
density from R_13,24 alone 7.080e+12 cm^-2
density after swap 1.000e+13 cm^-2
mobility after swap 4000 cm2/Vs
patchy film with hole: half-difference 31.211 ohm
patchy film with hole: half-sum 50.547 ohm
graded film: overlap integral 34.599 ohm
graded film: field-reversal odd part 34.599 ohm
graded film: area-mean density / centre 0.867
graded film: Hall density / centre 0.902
kinetic sigma_xy(+B) -0.0723 (zero-field unit)
kinetic sigma_yx(+B) 0.3131 (same unit)
kinetic sigma_yx(-B) -0.0723 (same unit)
kinetic film R_13,24(+B) 65.905 ohm
kinetic film R_24,13(+B) 3.510 ohm
kinetic film R_24,13(-B) 65.905 ohm
magnetized film: swap half-difference 46.796 ohm
magnetized film: B-reversal odd part 31.198 ohm
finite contact width 0.50 mm
Hall loss, coarse mesh 11.5 %
Hall loss, fine mesh 11.0 %
Fermi level above band edge -1.39 kT
Hall factor at this field, acoustic-phonon law 1.139
Hall factor at this field, ionized-impurity law 1.713
magnetoresistance, phonon law 0.95 %
magnetoresistance, impurity law 4.80 %
surface barrier 0.7 V, depletion 100 nm
Hall voltage 3.120 mV
Seebeck size, phonon law 302 uV/K
thermal voltage at 0.1 K: 30.2 uV
R_s I/width at finite contact 0.312 V/cm
drift/thermal speed there 2.8e-05
tests ok
```
